\section*{Charge-Noise Broadening and Dipole Moments of the Silicon Vacancy in SiC}

\section{Moments, fields and the line}

The centre is the negatively charged silicon vacancy in 4H-SiC, with total spin $S=3/2$. The $z$ axis runs from the vacancy towards the carbon neighbour on the crystal's $c$ axis. The electron charge is $-e$, with $e>0$, so an electron with mean position $z$ contributes the dipole moment $\mu=-ez$. The subscripts $g$ and $e$ on moments and positions denote the ground and the optically excited state. $F$ is a slowly varying macroscopic electric field.

To second order in the field, a non-degenerate state $i$ has the energy
\begin{equation}
E_i(\mathbf F)=E_i(0)-\boldsymbol\mu_i\cdot\mathbf F-\tfrac12\,\mathbf F\cdot\alpha_i\cdot\mathbf F ,
\end{equation}
where $\alpha_i$ is its polarizability. The photon energy is the difference of two such energies. To first order,
\begin{equation}
h\,\delta\nu=-(\boldsymbol\mu_e-\boldsymbol\mu_g)\cdot\mathbf F .
\label{eq:stark}
\end{equation}
A fluctuating charge near the centre therefore broadens the line through the difference of the moments. A moment shared by both states moves both levels together and leaves the colour of the photon unchanged.

The difference is well defined although the centre is charged. If the origin moves by $\mathbf R$, each moment changes by $-Q\mathbf R$, where $Q$ is the total charge. Both states have the same $Q$, so the change cancels.

Symmetry restricts the direction of the difference but does not remove it. The site has a threefold axis and three mirror planes containing it (point group $C_{3v}$), and no inversion centre. The states of interest are both orbital singlets of type $A_2$. A threefold rotation leaves the charge density of a singlet unchanged, while it would turn a transverse moment through $120^\circ$; the transverse moment must vanish. The axial moment may survive, so with $\mu=-ez$
\begin{equation}
h\,\delta\nu=e\,(z_e-z_g)F_z .
\label{eq:axial}
\end{equation}

At a given field noise, weak broadening thus requires nearly equal axial moments in the two states. Their equal symmetry labels do not guarantee this. A solvable model shows how large the difference is when the nuclei are held rigid, and one way in which it can become small.

\section{One mobile electron on four carbons}

Removing a silicon atom leaves four carbon dangling orbitals, numbered 1 for the axial carbon and 2, 3, 4 for the others. Five electrons occupy them. Choose the member of the $S=3/2$ multiplet with the largest spin projection: four electrons have spin up and one has spin down. The four spin-up electrons fill all four orbitals, so the Pauli principle leaves them no freedom within this orbital set. The spin-down electron is the one mobile particle.

Let $U$ be the repulsion of two electrons on one site and $V$ that of electrons on different sites, equal for all pairs of sites. One site is doubly occupied and three are singly occupied, wherever the mobile electron sits. The repulsion energy is then
\begin{equation}
U+V\,(3\cdot2+3\cdot1)=U+9V ,
\end{equation}
a constant. Within this model the correlated quartet problem reduces to one electron on four sites.

The orbitals have their charge centres at an effective distance $L$ from the vacancy, in tetrahedral directions. Their axial positions are $L$ for site 1 and $-L/3$ for the others. The positions of the four spin-up electrons add to zero, so the mobile electron alone carries the model's moment. If $w$ is its probability on site 1,
\begin{equation}
z=wL-(1-w)\frac L3=\frac{4L}{3}\,w-\frac L3 .
\label{eq:zw}
\end{equation}

Let the amplitude for hopping between any two sites be $-t$, with $t>0$, and let site 1 have the extra energy $\varepsilon$, which represents the axial crystal field. The fully symmetric combination of the other sites is $|b\rangle=(|2\rangle+|3\rangle+|4\rangle)/\sqrt3$. Its energy contains six hopping terms divided by three, $-2t$. Its coupling to site 1 is $-3t/\sqrt3=-\sqrt3\,t$. Hence
\begin{equation}
H=\begin{pmatrix}\varepsilon&-\sqrt3\,t\\-\sqrt3\,t&-2t\end{pmatrix},\qquad
E_\pm=\frac{\varepsilon-2t}{2}\pm\frac{\Delta}{2},
\end{equation}
\begin{equation}
\Delta=\sqrt{(\varepsilon+2t)^2+12t^2}.
\end{equation}
The lower level is the ground state and the upper one the excited singlet. Two further combinations of sites 2, 3, 4, orthogonal to $|b\rangle$, form a doublet $E$ at energy $+t$.

Since $\varepsilon$ multiplies the occupation of site 1, that occupation is the derivative of the energy with respect to $\varepsilon$:
\begin{equation}
w_\pm=\frac{\partial E_\pm}{\partial\varepsilon}
=\frac12\pm\frac{\varepsilon+2t}{2\Delta}.
\end{equation}
Inserting both occupations in \eqref{eq:zw} and subtracting gives
\begin{equation}
z_e-z_g=\frac{4L}{3}\,\frac{\varepsilon+2t}{\Delta}.
\label{eq:rigid}
\end{equation}

In the tetrahedral limit, $\varepsilon=0$, we have $\Delta=4t$. The occupations of site 1 are $1/4$ in the ground state and $3/4$ in the excited singlet, and the difference is $2L/3$. The ground state spreads equally over the four carbons and has no moment. The excited singlet is one member of an orbital triplet and is concentrated on the axial carbon. Tetrahedral symmetry makes the average moment of the triplet vanish, not the moment of each member.

The rigid difference \eqref{eq:rigid} does vanish at $\varepsilon=-2t$, where both states have $w=1/2$. At that point $E_+=(-2+\sqrt3)t$, which lies below the doublet by
\begin{equation}
t-(-2+\sqrt3)t=(3-\sqrt3)\,t .
\end{equation}
For $t=0.37$ eV, a value that places the optical energy near that of the real centre when $\varepsilon$ is small, this is 0.47 eV. For the vacancy site that gives the V1 line, the two observed excited levels lie only a few meV apart, as a rough value. Adding the vibrations introduced below does not close this gap: at $\varepsilon=-2t$ the lowest level above the singlet is then a vibrational pair about 30 meV higher. For that site, static balance is therefore not a credible cause of equal moments in this model.

\section{How vibrations average the excited moment}

The excited triplet is conveniently written in the cubic orbitals
\begin{align}
|X\rangle&=\tfrac12(|1\rangle+|2\rangle-|3\rangle-|4\rangle),\\
|Y\rangle&=\tfrac12(|1\rangle-|2\rangle+|3\rangle-|4\rangle),\\
|Z\rangle&=\tfrac12(|1\rangle-|2\rangle-|3\rangle+|4\rangle).
\end{align}
The excited singlet at $\varepsilon=0$ is $(|X\rangle+|Y\rangle+|Z\rangle)/\sqrt3$. The position operator is $z=(4L/3)|1\rangle\langle1|-L/3$, and each cubic orbital has amplitude $1/2$ on site 1. Its matrix elements are therefore
\begin{equation}
z_{jk}=\frac{4L}{3}\cdot\frac14-\frac L3\,\delta_{jk}=\frac L3\,(1-\delta_{jk}).
\label{eq:offdiag}
\end{equation}
A single cubic orbital has no axial moment. The moment comes from interference between different cubic orbitals, and anything that makes them distinguishable weakens it.

Vibrations of $e$ type do this. They are a degenerate pair of modes that shift the energies of the three cubic orbitals relative to one another without mixing them. In tetrahedral symmetry they do not couple linearly to the ground orbital. For orbital $k$, with mode operators $a,b$ and angles $\phi_k=0,\,120^\circ,\,240^\circ$, take
\begin{equation}
\begin{aligned}
H_k=\hbar\omega\big[&a^\dagger a+b^\dagger b+g\cos\phi_k\,(a+a^\dagger)\\
&+g\sin\phi_k\,(b+b^\dagger)\big],
\end{aligned}
\end{equation}
with the zero-point energy omitted. Completing the squares gives
\begin{equation}
\begin{aligned}
H_k=\hbar\omega\big[&(a^\dagger+g\cos\phi_k)(a+g\cos\phi_k)\\
&+(b^\dagger+g\sin\phi_k)(b+g\sin\phi_k)\big]-\hbar\omega g^2 .
\end{aligned}
\end{equation}
The lattice relaxes by the Jahn--Teller energy $E_{\rm JT}=\hbar\omega g^2$. Its lowest state $|\chi_k\rangle$ is a coherent state with amplitudes $-g(\cos\phi_k,\sin\phi_k)$.

The overlap of two coherent states with real amplitudes is $\exp(-d^2/2)$, where $d$ is the distance between the amplitude vectors. Two vectors of length $g$ at $120^\circ$ have $d^2=3g^2$. Therefore
\begin{equation}
K=\langle\chi_j|\chi_k\rangle=\exp\!\left(-\frac{3E_{\rm JT}}{2\hbar\omega}\right),\qquad j\ne k .
\end{equation}
This is the Ham reduction factor for the off-diagonal operators. Each element in \eqref{eq:offdiag} is multiplied by $K$. In the symmetric combination each orbital interferes with two others, so for weak crystal field
\begin{equation}
z_e\simeq\frac{2L}{3}K .
\label{eq:ham}
\end{equation}

The crystal field $\varepsilon|1\rangle\langle1|$ also has off-diagonal elements, $\varepsilon/4$, which become $\varepsilon K/4$. The singlet shifts by $2\varepsilon K/4$ and the doublet by $-\varepsilon K/4$. For $\varepsilon<0$ the singlet is lower, and the splitting is $3K|\varepsilon|/4$.

\subsection*{A contribution that the overlap does not suppress}

The crystal field can also change the orbital while the lattice stays displaced. At the displacement favoured by orbital $k$, its coupling energy is $-2E_{\rm JT}$. For either other orbital, the factor $\cos120^\circ=-1/2$ gives $+E_{\rm JT}$. The vertical gap is $3E_{\rm JT}$. First-order perturbation theory then adds to $|k,\chi_k\rangle$ each other orbital, with the same lattice state and with amplitude approximately
\begin{equation}
-\frac{\varepsilon/4}{3E_{\rm JT}}=\frac{|\varepsilon|}{12E_{\rm JT}}\qquad(\varepsilon<0).
\end{equation}
There are two such orbitals, and the expectation value contains each cross term twice. With $z_{jk}=L/3$, this adds $4(L/3)|\varepsilon|/(12E_{\rm JT})$, so that
\begin{equation}
z_e\approx\frac L3\left(2K+\frac{|\varepsilon|}{3E_{\rm JT}}\right).
\label{eq:estimate}
\end{equation}
The estimate replaces a spread of vibrational energies by the mean gap and drops products of the admixture with $K$. It also omits higher orders in $\varepsilon$ and mixing with the ground orbital. It shows a second limit: as $E_{\rm JT}$ grows at fixed $\varepsilon$, the overlap term dies exponentially, but the admixture falls as $1/E_{\rm JT}$.

The corresponding second-order energy shift is, at this level, the same for all three cubic orbitals. This diagonal part does not split the triplet; the dropped off-diagonal part, which vanishes with the overlap, adds only about 0.3 meV to the first-order 2.3 meV at the parameters used below. A small excited-state splitting is therefore compatible with a moment larger than \eqref{eq:ham}, and it is not by itself a measure of that moment.

\section{The two moments in numbers}

The length $L$ was obtained from a small molecular cluster: four methyl groups with their carbons 1.89~\AA\ from the vacancy, C--H distances of 1.09~\AA, and hydrogens along the former C--Si directions. A restricted open-shell Hartree--Fock calculation in the 6-31G* basis, with four parallel spins, gives four singly occupied orbitals. The axial member of their triplet has its charge centre at 1.077~\AA. Setting this equal to $2L/3$ gives $L=1.615$~\AA. The neutral cluster supplies only orbital shapes; it omits the surrounding crystal, electron correlation and the response of the orbitals to the excitation.

The other parameters are chosen: $t=0.37$ eV, $\varepsilon=-0.04$ eV, $\hbar\omega=35$ meV and $E_{\rm JT}=60$ meV. With rigid nuclei, $\varepsilon+2t=0.70$ eV and $\Delta=1.46$ eV. Equation \eqref{eq:rigid} gives
\begin{equation}
z_e-z_g=\frac{4(1.615)}{3}\,\frac{0.70}{1.46}\ \text{\AA}\simeq1.03\ \text{\AA}.
\end{equation}
One electron charge times 1~\AA\ is 4.80 D, so the moments differ by 5.0 D in magnitude.

With vibrations, $K=\exp(-1.5\times60/35)=0.076$. The full model, with four sites and two modes, was diagonalized numerically in a basis of up to 18 phonons in total. The results are:
\begin{center}
\begin{tabular}{lcc}
 & rigid nuclei & with $e$ modes\\
ground moment (D) & $-0.11$ & $-0.11$\\
excited moment (D) & $-5.06$ & $-1.30$\\
difference (D) & $-4.96$ & $-1.19$
\end{tabular}
\end{center}
These are the moments of the mobile electron about the vacancy. Moments of the remaining crystal that are common to both states would be added to both rows and would cancel in the difference.

The reduction is by a factor of 4.2, much less than $1/K\simeq13$. Equation \eqref{eq:ham} gives $z_e=0.08$~\AA, whereas diagonalization gives 0.27~\AA. The admixture in \eqref{eq:estimate} adds about $0.54\times40/180=0.12$~\AA\ and raises the estimate to 0.20~\AA. It accounts for most of the excess. The approximations named below \eqref{eq:estimate} leave the rest: the exact term linear in $\varepsilon$ is 0.17~\AA\ rather than 0.12~\AA, higher orders add about 0.03~\AA, and mixing with the ground orbital removes about 0.01~\AA. At these parameters the static crystal field, acting on a soft triplet, contributes more to the excited moment than the surviving overlap does.

Changing $E_{\rm JT}$ alone, with $L,t,\varepsilon$ and $\hbar\omega$ fixed, isolates the effect of the vibrational coupling:
\begin{center}
\begin{tabular}{ccc}
$E_{\rm JT}$ (meV) & $|\mu_e-\mu_g|$ (D) & splitting (meV)\\
0 & 4.96 & 29.8\\
20 & 3.58 & 12.9\\
40 & 2.20 & 6.1\\
60 & 1.19 & 2.7\\
80 & 0.64 & 1.1
\end{tabular}
\end{center}
Both quantities fall, but the splitting falls faster, as expected when part of the moment is an admixture that does not split the levels.

\section{From moments to linewidth}

Consider independent charge traps of density $N$, each filled half of the time. About its mean, the charge of a trap is $\pm e/2$. At distance $r$ and polar angle $\theta$, the fluctuation of the axial field has magnitude $(C/2)|\cos\theta|/r^2$, with $C=e/(4\pi\epsilon_0\epsilon_r)$. Variances of independent traps add. If there are no traps within $r_0$,
\begin{align}
\sigma_F^2&=\frac{NC^2}{4}\int_{r_0}^{\infty}\!\frac{r^2\,dr}{r^4}\int\cos^2\theta\,d\Omega\nonumber\\
&=\frac{NC^2}{4}\,\frac{4\pi}{3r_0}.
\end{align}
The angular integral is $4\pi/3$ and the radial one is $1/r_0$. By \eqref{eq:stark}, the rms line shift is
\begin{equation}
\sigma_\nu=\frac{|\mu_e-\mu_g|}{h}\,\sigma_F .
\end{equation}

Take $N=10^{14}$ cm$^{-3}$, $r_0=50$ nm and $\epsilon_r=9.7$. Then $C=1.48\times10^{-10}$ V\,m and $\sigma_F=0.0068$ MV/m. A moment difference of 1.19 D corresponds to 6.0 GHz per MV/m, so
\begin{equation}
\sigma_\nu=6.0\times0.0068\ \text{GHz}\simeq41\ \text{MHz}.
\end{equation}
For Gaussian fluctuations the full width at half maximum would be $2.355\,\sigma_\nu=96$ MHz. Here this is only a nominal width, an average measure over many centres. The shell between 50 and 100 nm supplies half of $\sigma_F^2$ but holds only 0.37 traps on average, so the fluctuations are not Gaussian. About 69\% of centres have no trap in this shell, and for them the mean variance is half as large. The same traps acting on the rigid-nuclei centre give 25 GHz per MV/m and a width of 400 MHz. This is the sense in which the broadening is weak: the field noise is the same, but the two states respond more nearly alike.

The nominal width still exceeds the lifetime limit. For a lifetime of 6 ns the natural width is $1/(2\pi\tau)=27$ MHz. Already at this trap density most centres have no trap near $r_0$, so a typical line is narrower than the nominal width. At much lower density the rms field over many centres overstates the typical width even more.

The average also hides rare close traps. The chance of finding at least one trap within 50 nm of a given centre is 5\%, for randomly placed traps of this density. A trap on the axis at 20 nm changes the field by $C/r^2=0.37$ MV/m when it gains or loses one electron, and the model line jumps by about 2.2 GHz. A small moment difference suppresses broadening from distant charges; it does not make the line immune to a near one.

\section{What the model leaves open for the real centre}

The parameters were chosen for the rough regime of the centre in 4H-SiC. The model's optical energy is 1.42 eV and its excited splitting 2.7 meV; the real values are roughly 1.4 eV and a few meV for the site that gives the V1 line. The crystal has a second, inequivalent silicon site, where the upper excited level lies considerably higher, roughly 20 meV above the emitting one; the parameters here do not describe it. The lifetime and trap density are rough values for the centre and for a lightly doped epitaxial layer. In good material at low temperature, linewidths of several tens of MHz are attainable, again as a rough size. The model width is of that order, but $E_{\rm JT}$ and the trap population were chosen, so this is not a prediction. Real devices can break the assumption of uniformly distributed traps, because surfaces and etched structures can bring charges close. The 20 nm example shows that this can move the line by GHz.

One major uncertainty is the type of vibration. Modes of $t_2$ type mix the cubic orbitals instead of separating them. Replacing the $e$ modes by $t_2$ modes with the same $\hbar\omega$ and $E_{\rm JT}$, and diagonalizing the triplet numerically, gives a reduction factor of 0.67 instead of 0.076. In the limit of vanishing crystal field the excited moment would then be about $0.67\times1.08\times4.80=3.5$ D, and the field $\varepsilon=-0.04$ eV used above raises it further. The vibrational explanation thus requires $e$-type coupling to dominate, which is an assumption here. Displaced ions and the response of the other electrons also carry dipole moments, and the model contains neither.

The field at the defect is a further uncertainty. A spherical cavity in a medium with $\epsilon_r=9.7$ enhances the macroscopic field by $3\epsilon_r/(2\epsilon_r+1)=1.43$, which would raise 96 MHz to about 137 MHz. The quadratic shifts are negligible by comparison: energies computed at $\pm1$ MV/m and scaled to the rms field give about $10^{-3}$ MHz or less, for the axial and for each transverse field component, within the states of the model.

Temperature sets another condition. The doublet above the emitting singlet has a different moment and, being degenerate, may split linearly in a transverse field. Its thermal population relative to the singlet is $2\exp(-\delta/k_BT)$, with $\delta=2.7$ meV. This is 0.4\% at 5 K but 43\% at 20 K, where a description by the singlet alone no longer holds.

Nearly equal moments would explain weak broadening whatever mechanism makes them similar. How small the difference is in the real vacancy can be found, up to the uncertain local-field factor, by measuring the linear Stark shift. That measurement alone does not identify the mechanism, which also calls for a calculation that includes the crystal, its electronic response and its vibrations.
